# The Burstein-Moss shift of doped zinc oxide from band filling: verification in Python

```python
"""Burstein-Moss shift of a doped direct-gap semiconductor.

Result under test: shift = hbar^2 (3 pi^2 n)^(2/3) / (2 m_r), where n is the
electron density and 1/m_r = 1/m_e + 1/m_h (electron and hole masses).
Assumed: parabolic isotropic bands, vertical transitions, spin factor 2, T = 0.
The program also sizes effects left out of this formula.
Internal units: eV, nm, and the free-electron mass.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

# Inputs: density and reduced mass are posed. The hole masses describe one
# simplified valence band; the other material values are rough ones for ZnO.
density_cm3 = 1e20
electron_mass, hole_mass = 0.28, 0.70
hole_mass_axis = 2.5
gap = 3.3
permittivity = 8.5
temperature = 300.0

density = density_cm3 * 1e-21
kinetic = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
reduced_mass = 1 / (1 / electron_mass + 1 / hole_mass)
assert abs(reduced_mass - 0.2) < 1e-12


def shift_formula(n):
    return kinetic * (3 * np.pi**2 * n)**(2 / 3) / reduced_mass


k_fermi = (3 * np.pi**2 * density)**(1 / 3)
fermi_energy = kinetic * k_fermi**2 / electron_mass
hole_part = kinetic * k_fermi**2 / hole_mass
shift = shift_formula(density)


# Fill the discrete states of a periodic box, then search the empty ones.
def lattice_onset(n, mass_plane, mass_axis, box=150.0):
    index = np.arange(-40, 41)
    plane = (index[:, None]**2 + index[None, :]**2)[:, :, None]
    axis = (index**2)[None, None, :]
    total = plane + axis
    filled = int(round(n * box**3 / 2))
    first_empty = np.partition(total.ravel(), filled)[filled]
    photon = kinetic * (2 * np.pi / box)**2 * (
        total / electron_mass + plane / mass_plane + axis / mass_axis)
    return photon[total >= first_empty].min()


# Tolerances allow for the discreteness of states in the finite box.
shift_box = lattice_onset(density, hole_mass, hole_mass)
shift_box_low = lattice_onset(density / 8, hole_mass, hole_mass)
assert abs(shift_box / shift - 1) < 5e-3
assert abs(shift_box_low / shift_formula(density / 8) - 1) < 1e-2

# Heavier hole along the c axis: lowest onset lies on that axis.
shift_axis = kinetic * k_fermi**2 * (1 / electron_mass + 1 / hole_mass_axis)
shift_axis_box = lattice_onset(density, hole_mass, hole_mass_axis)
assert abs(shift_axis_box / shift_axis - 1) < 1.5e-2

# Thomas-Fermi screening by the added electrons.
coulomb = const.e / (4 * np.pi * const.epsilon_0 * permittivity) * 1e9
kappa = np.sqrt(4 * np.pi * coulomb * 1.5 * density / fermi_energy)


def density_at(energy):
    return (electron_mass * energy / kinetic)**1.5 / (3 * np.pi**2)


step = 1e-4
slope = (density_at(fermi_energy + step)
         - density_at(fermi_energy - step)) / (2 * step)
assert abs(4 * np.pi * coulomb * slope / kappa**2 - 1) < 1e-5

# Largest screening (times donor radius) that still allows a bound state.
bohr = const.physical_constants["Bohr radius"][0] * 1e9
donor_radius = bohr * permittivity / electron_mass
screening = kappa * donor_radius


def outer_slope(s):
    def rhs(r, y):
        return [y[1], -2 * np.exp(-s * r) / r * y[0]]
    sol = solve_ivp(rhs, (1e-7, 40 / s), [1e-7, 1.0], rtol=1e-8, atol=1e-11)
    return sol.y[1, -1]


binding_limit = brentq(outer_slope, 1.0, 1.5, xtol=1e-6)


def lowest_level(s):
    h = 0.05
    r = h * np.arange(1, 1201)
    diagonal = 1 / h**2 - np.exp(-s * r) / r
    off = np.full(len(r) - 1, -0.5 / h**2)
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select="i", select_range=(0, 0))[0]


assert lowest_level(0.8 * binding_limit) < 0
assert lowest_level(1.2 * binding_limit) > 0
assert screening > binding_limit and lowest_level(screening) > 0

# Rough gap renormalisation: polarisation of the pair plus screened exchange at
# k_F. Screening is static, as if the carriers were fixed charges, and the
# result depends strongly on the permittivity chosen.
pair_lowering = coulomb * kappa
one_charge = quad(lambda q: kappa**2 / (q**2 + kappa**2), 0, np.inf)[0]
assert abs(2 * coulomb / np.pi * one_charge / pair_lowering - 1) < 1e-6
ratio = kappa / k_fermi
exchange = coulomb * k_fermi / np.pi * (
    1 - ratio * np.arctan(2 / ratio)
    + ratio**2 / 4 * np.log(1 + 4 / ratio**2))
exchange_integral = dblquad(
    lambda mu, x: x**2 / (1 + x**2 + ratio**2 - 2 * x * mu),
    0, 1, -1, 1)[0]
exchange_direct = coulomb * k_fermi / np.pi * exchange_integral
assert abs(exchange_direct / exchange - 1) < 1e-6
renormalisation = pair_lowering + exchange

# Nonparabolic conduction band from two coupled bands.
energy_bent = gap / 2 * (np.sqrt(1 + 4 * fermi_energy / gap) - 1)
coupling = np.sqrt(gap * fermi_energy)
two_band = np.linalg.eigvalsh([[0, coupling], [coupling, -gap]])[-1]
assert abs(two_band - energy_bent) < 1e-10
bending = energy_bent - fermi_energy

# Chemical potential and smearing at finite temperature.
thermal = const.k * temperature / const.e


def filling_error(mu):
    def integrand(e):
        return np.sqrt(e) / (np.exp((e - mu) / thermal) + 1)
    value = quad(integrand, 0, mu + 40 * thermal, points=[mu], limit=200)[0]
    return value - 2 / 3 * fermi_energy**1.5


chemical = brentq(filling_error, 0.5 * fermi_energy, 1.2 * fermi_energy)
sommerfeld = fermi_energy - np.pi**2 * thermal**2 / (12 * fermi_energy)
assert abs(chemical - sommerfeld) < 3e-4 * fermi_energy
mass_ratio = electron_mass / reduced_mass
thermal_change = (chemical - fermi_energy) * mass_ratio
smearing = 2 * np.log(9) * thermal * mass_ratio


def occupation(photon_shift):
    return 1 / (np.exp((photon_shift / mass_ratio - chemical) / thermal) + 1)


upper = brentq(lambda s: occupation(s) - 0.1, 0, 2)
lower = brentq(lambda s: occupation(s) - 0.9, 0, 2)
assert abs(upper - lower - smearing) < 1e-8

wavelength_factor = const.h * const.c / const.e * 1e9
print(f"electron density: {density_cm3:.1e} cm^-3")
print(f"electron density: {density:.3f} nm^-3")
print(f"electron mass: {electron_mass:.2f} free-electron masses")
print(f"hole mass: {hole_mass:.2f} free-electron masses")
print(f"reduced mass: {reduced_mass:.3f} free-electron masses")
print(f"hbar^2/(2 m0): {kinetic:.5f} eV nm^2")
print(f"3 pi^2 n: {3 * np.pi**2 * density:.4f} nm^-3")
print(f"Fermi wave number: {k_fermi:.4f} nm^-1")
print(f"Fermi wave number squared: {k_fermi**2:.4f} nm^-2")
print(f"electron part (Fermi energy): {fermi_energy:.4f} eV")
print(f"hole part: {hole_part:.4f} eV")
print(f"Burstein-Moss shift: {shift:.4f} eV")
print(f"shift from filled box states: {shift_box:.4f} eV")
print(f"shift at n/8, formula: {shift_formula(density / 8):.4f} eV")
print(f"shift at n/8, box states: {shift_box_low:.4f} eV")
print(f"undoped gap (rough): {gap:.2f} eV")
print(f"undoped edge wavelength: {wavelength_factor / gap:.1f} nm")
print(f"edge with band filling only: {gap + shift:.3f} eV")
print(f"its wavelength: {wavelength_factor / (gap + shift):.1f} nm")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {thermal:.5f} eV")
print(f"Fermi energy / kT: {fermi_energy / thermal:.2f} (no unit)")
print(f"static relative permittivity (rough): {permittivity:.1f} (no unit)")
print(f"screened Coulomb constant e'^2: {coulomb:.4f} eV nm")
print(f"Thomas-Fermi kappa: {kappa:.4f} nm^-1")
print(f"donor Bohr radius: {donor_radius:.3f} nm")
print(f"kappa times donor radius: {screening:.3f} (no unit)")
print(f"largest such product with binding: {binding_limit:.3f} (no unit)")
print(f"pair lowering by screening: {pair_lowering:.3f} eV")
print(f"screened exchange lowering at k_F: {exchange:.3f} eV")
print(f"total gap renormalisation estimate: {renormalisation:.3f} eV")
print(f"renormalisation / shift: {renormalisation / shift:.2f} (no unit)")
print(f"shift minus renormalisation: {shift - renormalisation:.3f} eV")
print(f"nonparabolic conduction energy at k_F: {energy_bent:.4f} eV")
print(f"change from nonparabolicity: {bending:.4f} eV")
print(f"chemical potential at temperature: {chemical:.4f} eV")
print(f"change of shift from temperature: {thermal_change:.4f} eV")
print(f"thermal 10-90 percent edge width: {smearing:.3f} eV")
print(f"c-axis hole mass (rough): {hole_mass_axis:.1f} free-electron masses")
print(f"shift for k along c axis: {shift_axis:.4f} eV")
print(f"same from filled box states: {shift_axis_box:.4f} eV")
print(f"change from hole anisotropy: {shift_axis - shift:.4f} eV")
print("checks complete")
```

It prints:

```
electron density: 1.0e+20 cm^-3
electron density: 0.100 nm^-3
electron mass: 0.28 free-electron masses
hole mass: 0.70 free-electron masses
reduced mass: 0.200 free-electron masses
hbar^2/(2 m0): 0.03810 eV nm^2
3 pi^2 n: 2.9609 nm^-3
Fermi wave number: 1.4360 nm^-1
Fermi wave number squared: 2.0620 nm^-2
electron part (Fermi energy): 0.2806 eV
hole part: 0.1122 eV
Burstein-Moss shift: 0.3928 eV
shift from filled box states: 0.3924 eV
shift at n/8, formula: 0.0982 eV
shift at n/8, box states: 0.0983 eV
undoped gap (rough): 3.30 eV
undoped edge wavelength: 375.7 nm
edge with band filling only: 3.693 eV
its wavelength: 335.7 nm
temperature: 300 K
thermal energy kT: 0.02585 eV
Fermi energy / kT: 10.85 (no unit)
static relative permittivity (rough): 8.5 (no unit)
screened Coulomb constant e'^2: 0.1694 eV nm
Thomas-Fermi kappa: 1.0668 nm^-1
donor Bohr radius: 1.606 nm
kappa times donor radius: 1.714 (no unit)
largest such product with binding: 1.191 (no unit)
pair lowering by screening: 0.181 eV
screened exchange lowering at k_F: 0.030 eV
total gap renormalisation estimate: 0.211 eV
renormalisation / shift: 0.54 (no unit)
shift minus renormalisation: 0.182 eV
nonparabolic conduction energy at k_F: 0.2601 eV
change from nonparabolicity: -0.0205 eV
chemical potential at temperature: 0.2786 eV
change of shift from temperature: -0.0028 eV
thermal 10-90 percent edge width: 0.159 eV
c-axis hole mass (rough): 2.5 free-electron masses
shift for k along c axis: 0.3120 eV
same from filled box states: 0.3129 eV
change from hole anisotropy: -0.0808 eV
checks complete
```
